\section{Model and conventions}

SI units are used. A stress-free crystal carries a uniform polarisation $P$ along one axis, in a field $E$ along the same axis. Its Gibbs energy per volume, counted from the state $P=0$ at the same $T$ and $E$, is
\begin{equation}
G=\frac{A}{2}P^2-\frac{B}{4}P^4+\frac{C}{6}P^6-EP,\qquad A=a(T-T_0).
\label{eq:G}
\end{equation}
Premises:
\begin{itemize}
\item $a$, $B$, $C$ and $T_0$ are positive constants, and \eqref{eq:G} is taken to hold for all $P$ and all $T>0$.
\item $P$ is uniform: no domains and no phase boundaries.
\item A phase is a local minimum of $G$ with respect to $P$. It is stable if the minimum is global and metastable otherwise.
\item The remaining dielectric response is a constant background, $D=\varepsilon_0\varepsilon_bE+P$.
\item $E=0$ unless a field is named.
\end{itemize}
Primes denote derivatives with respect to the polarisation. Since $G'=0$ in a phase, its entropy per volume follows from the explicit $T$ dependence of $G$. Its small-signal permittivity follows from $dE=G''\,dP$:
\begin{equation}
S=-\frac{a}{2}P^2,\qquad \varepsilon=\varepsilon_b+\frac{1}{\varepsilon_0G''}.
\label{eq:S}
\end{equation}
For $P=0$ this is the Curie--Weiss law $\varepsilon=\varepsilon_b+\Gamma/(T-T_0)$, with $\Gamma=1/(\varepsilon_0a)$.

\paragraph{Setting.} The numbers are for a model of PbTiO$_3$ with its coexistence temperature set at $T_c=763$ K. The coefficients are assumed round values:
\begin{itemize}
\item $a=8 \times 10^{5}$ J\,m\,C$^{-2}$\,K$^{-1}$,
\item $B=3 \times 10^{8}$ J\,m$^5$\,C$^{-4}$,
\item $C=1.5 \times 10^{9}$ J\,m$^9$\,C$^{-6}$.
\end{itemize}
For $\varepsilon_b$ we adopt the mean high-frequency dielectric constant $6.25$ (compiled value, He 2017, temperature not stated). Quantities per cell refer to $v=a_L^2c_L=63.3$ \AA$^3$, from the lattice constants $a_L=3.904$ \AA{} and $c_L=4.152$ \AA{} at $300$ K (compiled values, Wikipedia). Every result below rests on the assumed coefficients and belongs to the model, not to the material.

\section{Dimensional analysis}

Take energy density, polarisation and temperature as base dimensions. Then
\begin{equation}
[a]=\frac{[G]}{[P]^2[T]},\qquad [B]=\frac{[G]}{[P]^4},\qquad [C]=\frac{[G]}{[P]^6},\qquad [E]=\frac{[G]}{[P]}.
\end{equation}
$B$ and $C$ fix a polarisation and an energy density; $a$ then fixes a temperature. The three coefficients are dimensionally independent, so they form one scale of each kind and no pure number:
\begin{equation}
P_0=\sqrt{\frac{B}{C}},\quad A_0=\frac{B^2}{C},\quad G_0=\frac{B^3}{C^2},\quad E_0=\frac{B^{5/2}}{C^{3/2}},\quad \Theta=\frac{B^2}{aC}.
\label{eq:scales}
\end{equation}
Put $p=P/P_0$, $g=G/G_0$, $e=E/E_0$ and $t=A/A_0=(T-T_0)/\Theta$. All coefficients drop out:
\begin{equation}
g=\frac{t}{2}p^2-\frac14p^4+\frac16p^6-ep.
\label{eq:g}
\end{equation}
Each characteristic point of \eqref{eq:g} therefore lies at fixed numbers $t$, $p$ and $e$. Temperature intervals scale as $\Theta$, polarisations as $P_0$, barriers as $G_0$, fields as $E_0$, susceptibilities as $1/A_0$ and entropies as $G_0/\Theta=aB/C$.

A heat is an entropy times an absolute temperature. It brings in $T_0$ and with it one further group,
\begin{equation}
\theta=\frac{\Theta}{T_0}=\frac{B^2}{aCT_0}.
\end{equation}
The model has $P_0=0.447$ C/m$^2$, $G_0=12$ J/cm$^3$, $E_0=268$ kV/cm and $\Theta=75$ K.

\section{Coexistence, latent heat and stability limit}

At $e=0$ the stationary condition is $p(t-p^2+p^4)=0$. The nonpolar solution $p=0$ has $g=0$ and $g''=t$, so it is a minimum for $t>0$ and a maximum for $t<0$. With $x=p^2$ the other solutions obey $t=x-x^2$:
\begin{equation}
x_\pm=\frac{1\pm s}{2},\qquad s=\sqrt{1-4t}.
\label{eq:x}
\end{equation}
The root $x_+$ exists for $t\le1/4$; the root $x_-$ is real and positive for $0<t\le1/4$. Eliminating $t$ gives $g=x^2(3-4x)/12$ and $g''=2x(2x-1)$, hence
\begin{equation}
g_\pm=\frac{(1\pm s)^2(1\mp2s)}{48},\qquad g''_\pm=\pm s(1\pm s).
\label{eq:gpm}
\end{equation}
So $x_+$ is the polar phase, with two equivalent signs of $P$. For $0<t<1/4$, $x_-$ is the maximum that separates it from the nonpolar phase. The barrier seen from the polar side is
\begin{equation}
\Delta g=g_--g_+=\frac{s^3}{12}.
\label{eq:bar}
\end{equation}

\paragraph{Coexistence.} The phases have equal Gibbs energy when $g_+=0$. By \eqref{eq:gpm} this requires $s=1/2$, so $t=3/16$ and $x_+=3/4$:
\begin{equation}
A_c=\frac{3B^2}{16C},\qquad T_c=T_0+\frac{3\Theta}{16},\qquad P_c^2=\frac{3B}{4C}.
\label{eq:Tc}
\end{equation}
The polar phase is stable below $T_c$, the nonpolar phase above. At $T_c$ the barrier is $G_0/96$. The curvatures are $3/4$ (polar) and $3/16$ (nonpolar), so $\varepsilon-\varepsilon_b$ rises fourfold on heating through the transition.

\paragraph{Latent heat.} Let $L$ be the heat absorbed per volume in the reversible change from polar to nonpolar at $T_c$. From \eqref{eq:S},
\begin{equation}
\Delta S=\frac{a}{2}P_c^2=\frac{3aB}{8C},\qquad L=T_c\,\Delta S=\frac{3aBT_c}{8C}.
\label{eq:L}
\end{equation}

\paragraph{Stability limit.} At $s=0$ the polar minimum merges with the maximum. Its curvature and its barrier vanish, and beyond this point no polar solution exists:
\begin{equation}
A_1=\frac{B^2}{4C},\qquad T_1=T_0+\frac{\Theta}{4},\qquad P_1^2=\frac{B}{2C}.
\label{eq:T1}
\end{equation}
The polar phase is metastable for $T_c<T<T_1$, the nonpolar phase for $T_0<T<T_c$. The thermal hysteresis cannot exceed the window $T_1-T_0=\Theta/4$. Two ratios are independent of the coefficients:
\begin{equation}
\frac{T_1-T_c}{T_c-T_0}=\frac13,\qquad \frac{P_1^2}{P_c^2}=\frac23.
\end{equation}

Values for the model, with $T_0$ fixed by \eqref{eq:Tc}:
\begin{center}
\begin{tabular}{ll}
\hline
Limit of supercooling $T_0$ & $748.9$ K\\
Limit of superheating $T_1$ & $767.7$ K\\
Group $\theta$ & $0.100$\\
Polarisation $P_c$ & $0.387$ C/m$^2$\\
Polarisation $P_1$ & $0.316$ C/m$^2$\\
Entropy jump $\Delta S$ & $0.0600$ J\,cm$^{-3}$\,K$^{-1}$\\
Latent heat $L$ & $45.8$ J/cm$^3$\\
Latent heat per cell $Lv$ & $18.1$ meV\\
Barrier at $T_c$ & $0.125$ J/cm$^3$\\
$\varepsilon$ at $T_c$, polar & $2520$\\
$\varepsilon$ at $T_c$, nonpolar & $1.00 \times 10^{4}$\\
\hline
\end{tabular}
\end{center}

\section{Regimes of temperature}

Along either branch $dg_\pm/dt=x_\pm/2$, so a series for $x_\pm$ integrates to one for $g_\pm$. Also $dx_+/dt=-1/s$. With \eqref{eq:S}, the heat capacity per volume of the polar phase exceeds that of the nonpolar phase by
\begin{equation}
\Delta c=T\frac{dS}{dT}=\frac{a^2T}{2Bs}.
\label{eq:c}
\end{equation}

\paragraph{Distance from the stability limit.} Put $u=1/4-t=(T_1-T)/\Theta$, so that $s=2\sqrt u$. Equations \eqref{eq:x}--\eqref{eq:bar} become
\begin{equation}
x_+=\frac12+\sqrt u,\qquad g''_+=2\sqrt u+4u,\qquad \Delta g=\frac23u^{3/2},
\label{eq:u}
\end{equation}
the last for $u\le1/4$. For $u\ll1/4$,
\begin{equation}
P=P_1\left(1+\sqrt u+\dots\right),\qquad \frac{1}{G''}=\frac{1-2\sqrt u+\dots}{2A_0\sqrt u}.
\end{equation}
The polarisation reaches $P_1$ with infinite slope. The susceptibility and $\Delta c$ diverge as $(T_1-T)^{-1/2}$. The divergence of $\Delta c$ is integrable: between $T_c$ and $T_1$, $x_+$ falls from $3/4$ to $1/2$, and $S$ rises by $\Delta S/3$.

For $u\gg1/4$,
\begin{equation}
\frac{1}{G''}=\frac{1}{4a(T_1-T)}\left(1-\frac{1}{2\sqrt u}+\dots\right).
\end{equation}
The exponent of the susceptibility thus changes from $-1/2$ to $-1$. The crossover, where the two terms of $g''_+$ are equal, is $u=1/4$, that is $T=T_0$.

\paragraph{Near coexistence.} Put $\delta=t-3/16=(T-T_c)/\Theta$. Then $s=\frac12\sqrt{1-16\delta}$, and the binomial series gives
\begin{equation}
x_+=\frac34-2\delta-8\delta^2+\dots,\qquad g_+=\frac38\delta-\frac12\delta^2+\dots
\end{equation}
In dimensional form the Gibbs energy of the polar phase is
\begin{equation}
G_+=\frac{L\,(T-T_c)}{T_c}\left[1-\frac{4(T-T_c)}{3\Theta}+\dots\right].
\end{equation}
The leading term is set by the latent heat. The correction is set by the heat capacity jump $\Delta c(T_c)=a^2T_c/B$, which is $1.63$ J\,cm$^{-3}$\,K$^{-1}$ in the model. The series converge for $|\delta|<1/16$. Their radius is the distance to the stability limit, $T_1-T_c=4.69$ K.

\paragraph{Near $T_0$.} For $|t|<1/4$, expansion of \eqref{eq:x} gives
\begin{equation}
x_+=1-t-t^2-\dots,\qquad x_-=t+t^2+\dots
\label{eq:smallt}
\end{equation}
For $t>0$ the barrier that holds the supercooled nonpolar phase is $g_-=t^2/4+t^3/6+\dots$, or
\begin{equation}
G_-=\frac{A^2}{4B}\left(1+\frac{2AC}{3B^2}+\dots\right).
\end{equation}
Its leading term does not contain $C$. The two ends of the window differ: this barrier closes as $(T-T_0)^2$, the barrier of the polar phase as $(T_1-T)^{3/2}$.

\paragraph{Far below $T_0$.} For $t<-1/4$, expand $x_+=\frac12+\sqrt{|t|+1/4}$ in $1/|t|$:
\begin{equation}
x_+=\sqrt{|t|}+\frac12+\frac{1}{8\sqrt{|t|}}+\dots
\label{eq:larget}
\end{equation}
The leading term, $P=(|A|/C)^{1/4}$, does not contain $B$. The crossover between \eqref{eq:smallt} and \eqref{eq:larget} is at $t=-1/4$, which in the model is $T=730.2$ K.

Since $T>0$, $|t|$ stays below $1/\theta$. The relative size of the first correction in \eqref{eq:larget}, $1/(2\sqrt{|t|})$, therefore stays above $\sqrt\theta/2=0.158$. At $300$ K the model has $t=-5.99$. One term of \eqref{eq:larget} gives $P=0.700$ C/m$^2$, two terms give $0.768$ C/m$^2$, and \eqref{eq:x} gives $0.774$ C/m$^2$.

\section{Regimes of the coefficients}

Vary one of $a$, $B$, $C$ at a time, with the other two and $T_0$ fixed; $T_c$ then moves. Inserting \eqref{eq:Tc} in \eqref{eq:L} splits the latent heat into two terms:
\begin{equation}
L=L_1+L_2,\qquad L_1=\frac{3aBT_0}{8C},\qquad L_2=\frac{9B^3}{128C^2},\qquad \frac{L_2}{L_1}=\frac{3\theta}{16}.
\label{eq:split}
\end{equation}
For small $\theta$ (small $B$, large $a$ or large $C$), $L=L_1(1+3\theta/16)$ and $T_c/T_0$ tends to one. For large $\theta$ (large $B$, small $a$ or small $C$), $L=L_2[1+16/(3\theta)]$ and $T_c$ approaches $3B^2/(16aC)$ in ratio. Neither form has further terms.

The crossover is $\theta=16/3$, where $T_c=2T_0$. It is reached at
\begin{equation}
a_\times=\frac{3B^2}{16CT_0},\qquad B_\times=4\sqrt{\frac{aCT_0}{3}},\qquad C_\times=\frac{3B^2}{16aT_0}.
\end{equation}
With the weight $f=L_2/L=(T_c-T_0)/T_c$, the local exponents follow from \eqref{eq:split}:
\begin{equation}
\frac{\partial\ln L}{\partial\ln a}=1-f,\qquad \frac{\partial\ln L}{\partial\ln B}=1+2f,\qquad \frac{\partial\ln L}{\partial\ln C}=-1-f.
\end{equation}
The model has $f=0.0184$, $B_\times/B=7.30$ and $a_\times/a=C_\times/C=0.0188$. It lies on the side of small $\theta$.

\paragraph{Small $B$ or large $C$.} At fixed $A<0$ both send $t\to-\infty$, and \eqref{eq:larget} reads
\begin{equation}
P^2=\sqrt{\frac{|A|}{C}}+\frac{B}{2C}+\dots\qquad (B^2\ll4C|A|).
\end{equation}
As $B\to0$ the marks of a first-order transition vanish with different powers: $P_c\propto B^{1/2}$, $L\propto B$, the window as $B^2$ and the barrier as $B^3$. The susceptibility at $T_c$ grows as $B^{-2}$. The limit is the tricritical point, with a continuous onset $P\propto(T_0-T)^{1/4}$. As $C\to\infty$, $P_c^2$, $L$ and the window all fall as $1/C$, and the barrier as $1/C^2$.

\paragraph{Large $B$ or small $C$.} At fixed $A$ both send $t\to0$, and \eqref{eq:smallt} reads
\begin{equation}
P^2=\frac{B}{C}-\frac{A}{B}-\frac{CA^2}{B^3}-\dots\qquad (B^2\gg4C|A|).
\end{equation}
The quartic and sextic terms now set the polarisation, and temperature enters as a correction. The limit $C\to0$ is singular: $P^2$ diverges, because $G$ without its sextic term has no lower bound.

\paragraph{Small and large $a$.} Of the scales \eqref{eq:scales}, $a$ affects $\Theta$ and no other. Hence $P_c$, $P_1$, the barrier at $T_c$ and the permittivities at $T_c$ do not depend on it. For large $a$ the window closes as $1/a$ while $L$ grows as $a$, so a narrow window does not imply a small latent heat. For small $a$ the window widens as $1/a$ and $L$ tends to $L_2$.

\section{Regimes of the field}

Take $e\ge0$; negative fields follow from $p\to-p$. Let two minima $p_1>p_2$ have equal depth, and put $\sigma=p_1+p_2>0$ and $w=p_1p_2$. Both are double roots of $g-g(p_1)$, so
\begin{equation}
g-g(p_1)=\frac16\,(p^2-\sigma p+w)^2\left[(p+\sigma)^2+w\right].
\end{equation}
The last factor is fixed by the absence of $p^5$ and $p^3$ terms in \eqref{eq:g}. For $w\ge0$ it is non-negative, and both minima are global. Matching the terms in $p^4$, $p^2$ and $p$ gives $w=2\sigma^2/3-1/2$, $3t=\sigma^4-\sigma^2w+3w^2$ and $3e=\sigma^3w$. The coexistence line is therefore
\begin{equation}
t=\frac59\sigma^4-\frac12\sigma^2+\frac14,\qquad e=\frac{\sigma^3(4\sigma^2-3)}{18},\qquad \frac34\le\sigma^2\le\frac65.
\label{eq:line}
\end{equation}
The lower bound is $e=0$. At the upper bound the jump $p_1-p_2=\sqrt{2-5\sigma^2/3}$ vanishes. Differentiating \eqref{eq:line} gives the Clausius--Clapeyron slope, and \eqref{eq:S} gives the entropy jump:
\begin{equation}
\frac{dt}{de}=\frac{2}{\sigma},\qquad \Delta S(e)=\frac{aB}{2C}\,\sigma\sqrt{2-\frac53\sigma^2}.
\label{eq:CC}
\end{equation}

\paragraph{Weak field.} At $e=0$, $\sigma=\sqrt3/2$ and $de/d\sigma=1/4$. Insert $\sigma=\sqrt3/2+4e+\dots$ in \eqref{eq:CC} and integrate the slope:
\begin{equation}
t_c(e)=\frac{3}{16}+\frac{4e}{\sqrt3}-\frac{16}{3}e^2+\dots,\qquad \frac{\Delta S(e)}{\Delta S(0)}=1-\frac{16e}{3\sqrt3}+\dots
\end{equation}
The field raises the transition temperature and lowers the entropy jump. The initial slope is $dT_c/dE=2/(aP_c)$, or $0.645$ K per kV/cm in the model.

\paragraph{Critical field.} The line ends at $\sigma^2=6/5$:
\begin{equation}
p_{\mathrm{cr}}^2=\frac{3}{10},\qquad t_{\mathrm{cr}}=\frac{9}{20},\qquad e_{\mathrm{cr}}=\frac{6}{25}\sqrt{\frac{3}{10}}.
\end{equation}
There $dt/d(\sigma^2)=5/6$, so to leading order $(p_1-p_2)^2=2(t_{\mathrm{cr}}-t)$ and
\begin{equation}
\Delta S\simeq\frac{aB}{2C}\sqrt{\frac{12}{5}\,(t_{\mathrm{cr}}-t)}.
\end{equation}
The latent heat vanishes as a square root. For $t>t_{\mathrm{cr}}$ the curvature $g''=t-9/20+5(p^2-3/10)^2$ is positive for all $p$, so each field has a single minimum. The model has $E_{\mathrm{cr}}=35.3$ kV/cm and $T_{\mathrm{cr}}=782.7$ K.

\paragraph{Strong field.} Put $q=e^{1/5}$ in the equation of state $e=tp-p^3+p^5$, and insert $p=q+k_1/q+k_3/q^3+\dots$. The order $q^3$ requires $5k_1=1$, and the order $q$ requires $5k_3+10k_1^2-3k_1+t=0$. Hence
\begin{equation}
p=q+\frac{1}{5q}+\frac{1-5t}{25q^3}+\dots\qquad (q^2\gg1,\ q^4\gg|t|).
\end{equation}
The leading term is $P=(E/C)^{1/5}$. The coefficient $B$ enters in the first correction and the temperature in the second.

\section{Regimes of the volume}

Let a grain of volume $V$ change its polarisation uniformly, with $E=0$ and no surface energy. Its barrier is $VG_0\Delta g$, and comparison with $k_BT$ adds the group $VG_0/(k_BT)$. At coexistence the two energies are equal for
\begin{equation}
V_\times=\frac{96\,k_BT_c}{G_0}=\frac{96\,k_BT_c\,C^2}{B^3}.
\end{equation}
The model has $V_\times=84.3$ nm$^3$, or $1300$ cells. As $B\to0$ this volume diverges as $B^{-3}$.

\paragraph{Small grain.} By \eqref{eq:u} the barrier of the polar phase falls on heating, while $k_BT$ rises. For $V<V_\times$ it is thus below $k_BT$ throughout $T_c<T<T_1$.

\paragraph{Large grain.} For $V>V_\times$ the barrier falls to $k_BT$ at a temperature $T_*=T_1-\Theta u_*$ between $T_c$ and $T_1$. From \eqref{eq:u},
\begin{equation}
u_*^{3/2}=\eta\left(1-\frac{\Theta}{T_1}u_*\right),\qquad \eta=\frac{3k_BT_1}{2VG_0}.
\end{equation}
One iteration from $u_*=\eta^{2/3}$ gives, for small $\eta$,
\begin{equation}
T_1-T_*=\Theta\,\eta^{2/3}\left(1-\frac{2\Theta}{3T_1}\eta^{2/3}+\dots\right).
\end{equation}
So $T_*$ approaches the stability limit as $V^{-2/3}$. For $V=1000$ nm$^3$ the model gives $T_1-T_*=0.904$ K.

\section{Regimes of the film thickness}

Take a stress-free film of thickness $d$, with uniform $P$ normal to it, between short-circuited electrodes. Represent the screening at each electrode by a vacuum gap of width $\lambda$. Continuity of $D$ and zero total voltage give $Ed+2\lambda D/\varepsilon_0=0$. With $D=\varepsilon_0\varepsilon_bE+P$, the field in the film is
\begin{equation}
E=-\frac{2\lambda P}{\varepsilon_0(d+d_\times)},\qquad d_\times=2\lambda\varepsilon_b.
\end{equation}
The field energy of film and gaps, per film volume, is
\begin{equation}
\frac{\varepsilon_0\varepsilon_bE^2}{2}+\frac{\lambda D^2}{\varepsilon_0d}=\frac{\lambda P^2}{\varepsilon_0(d+d_\times)}.
\end{equation}
It takes the place of $-EP$ in \eqref{eq:G}. Being quadratic in $P$ and independent of $T$, it lowers $T_0$, $T_c$ and $T_1$ by the same amount,
\begin{equation}
\Delta T=\frac{2\lambda\Gamma}{d+d_\times}.
\end{equation}
The scales \eqref{eq:scales}, $P_c$ and $\Delta S$ are unchanged. With $L$ and $T_c$ the bulk values, the latent heat of the film is $L(1-\Delta T/T_c)$, provided $\Delta T<T_c$. The two regimes are
\begin{equation}
\Delta T=\frac{2\lambda\Gamma}{d}\left(1-\frac{d_\times}{d}+\dots\right)\quad(d\gg d_\times),\qquad
\Delta T=\frac{\Gamma}{\varepsilon_b}\left(1-\frac{d}{d_\times}+\dots\right)\quad(d\ll d_\times).
\end{equation}
The shift equals the window $\Theta/4$ at a thickness $d_w$, and it brings the coexistence point to zero temperature at $d_0$:
\begin{equation}
d_w=2\lambda\left(\frac{4\Gamma}{\Theta}-\varepsilon_b\right),\qquad d_0=2\lambda\left(\frac{\Gamma}{T_c}-\varepsilon_b\right).
\end{equation}
The model has $\Gamma=1.41 \times 10^{5}$ K. With an assumed $\lambda=0.01$ nm, $d_\times=0.125$ nm, $d_0=3.58$ nm and $d_w=150$ nm. Since $d_0>d_\times$, every model film that has a coexistence point lies on the thick side of the crossover. At $d=20$ nm the phases coexist at $623$ K, with a latent heat of $37.4$ J/cm$^3$, and the polar phase loses its minimum at $627$ K.